**Pauling's bond-energy rule, tried on computed molecules**

The program evaluates $D_{AB}\approx(D_{AA}+D_{BB})/2+(1\ \text{eV per bond})(\Delta\chi)^2$, where $D$ is a single-bond dissociation energy and $\Delta\chi$ the Pauling electronegativity difference. For 200 kJ/mol, 150 kJ/mol and $\Delta\chi=1.5$ it gives 392.1 kJ/mol and asserts that this lies within 0.5 of 392. It also computes eight diatomic bond energies with frozen-core CCSD(T) in the cc-pVDZ basis, at bond lengths from MP2 parabolas. For H, Cl and F it asserts that the square law adds along the chain to within 15 percent and that a linear law misses by more than twice as much; the output shows misses of 2.6 and 43.8 percent. The H–F energy predicted from the other five bonds is asserted to lie within 15 percent of the direct value, and it comes out 13.6 kJ/mol too high. The program further asserts that the excess of Li–H over the arithmetic mean is negative, so the rule fails there; the value is −46.4 kJ/mol. The remaining output sizes the effect of input errors, the choice of mean and heating, and sets the estimate beside a rough Si–O bond energy of 450 kJ/mol, which is an input and not a computed result.

## Numerical check

```python
# Result under test: Pauling's estimate of a single-bond energy,
#   D(AB) = [D(AA) + D(BB)]/2 + (1 eV per bond) * (delta chi)^2,
# which gives about 392 kJ/mol for D(AA)=200, D(BB)=150, delta chi=1.5.
# D: dissociation energy; chi: Pauling electronegativity;
# excess: D(AB) minus the arithmetic mean of D(AA) and D(BB).
# The square law is tested on bond energies computed from the
# electronic Schroedinger equation (frozen-core CCSD(T), cc-pVDZ).
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, mp, cc

EV = const.e * const.N_A / 1000.0
HARTREE = const.physical_constants["Hartree energy"][0] * const.N_A / 1000.0
GAS = const.R / 1000.0
CORE = {"H": 0, "Li": 1, "F": 1, "Cl": 5}
VALENCE = {"H": 1, "Li": 1, "F": 7, "Cl": 7}


def pauling(d_aa, d_bb, delta_chi):
    return 0.5 * (d_aa + d_bb) + EV * delta_chi**2


def correlated_energy(mf, frozen, valence_electrons):
    """CCSD(T) total energy; triples vanish for two electrons."""
    solver = cc.CCSD(mf, frozen=frozen)
    solver.conv_tol = 1e-8
    solver.kernel()
    assert solver.converged
    energy = solver.e_tot
    if valence_electrons > 2:
        energy += solver.ccsd_t()
    return energy


def atom_energy(symbol):
    mol = gto.M(atom=f"{symbol} 0 0 0", basis="cc-pvdz", spin=1, verbose=0)
    mf = scf.UHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    if VALENCE[symbol] == 1:
        return mf.e_tot
    return correlated_energy(mf, CORE[symbol], VALENCE[symbol])


def closed_shell(a, b, length):
    mol = gto.M(atom=f"{a} 0 0 0; {b} 0 0 {length}", basis="cc-pvdz", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mf


def molecule(a, b, start):
    """Bond length from an MP2 parabola, then the CCSD(T) energy there."""
    frozen = CORE[a] + CORE[b]
    lengths = start * np.array([0.94, 1.0, 1.06])
    energies = []
    for length in lengths:
        solver = mp.MP2(closed_shell(a, b, length), frozen=frozen)
        solver.kernel()
        energies.append(solver.e_tot)
    curve = np.polyfit(lengths - start, energies, 2)
    best = start - curve[1] / (2.0 * curve[0])
    assert curve[0] > 0 and lengths[0] < best < lengths[-1]
    mf = closed_shell(a, b, best)
    return best, correlated_energy(mf, frozen, VALENCE[a] + VALENCE[b])


atoms = {symbol: atom_energy(symbol) for symbol in CORE}
starts = {("H", "H"): 0.75, ("F", "F"): 1.42, ("Cl", "Cl"): 2.02,
          ("Li", "Li"): 2.75, ("H", "F"): 0.92, ("H", "Cl"): 1.29,
          ("Cl", "F"): 1.67, ("Li", "H"): 1.62}
bond = {}
print("Computed bonds, CCSD(T)/cc-pVDZ, no zero-point energy:")
for (a, b), start in starts.items():
    length, energy = molecule(a, b, start)
    bond[a, b] = (atoms[a] + atoms[b] - energy) * HARTREE
    assert bond[a, b] > 0
    print(f"  {a}-{b}: length {length:.3f} angstrom, D = {bond[a, b]:.1f} kJ/mol")


def excess(a, b):
    return bond[a, b] - 0.5 * (bond[a, a] + bond[b, b])


x_hf, x_hcl, x_clf = excess("H", "F"), excess("H", "Cl"), excess("Cl", "F")
assert min(x_hf, x_hcl, x_clf) > 0
chi_hf, chi_hcl, chi_clf = np.sqrt(np.array([x_hf, x_hcl, x_clf]) / EV)
chi_sum = chi_hcl + chi_clf
square_miss = abs(chi_sum / chi_hf - 1.0)
linear_miss = abs((x_hcl + x_clf) / x_hf - 1.0)
# The rule is empirical: 15 percent is allowed for its own scatter.
assert square_miss < 0.15
assert linear_miss > 2.0 * square_miss
predicted_hf = pauling(bond["H", "H"], bond["F", "F"], chi_sum)
assert abs(predicted_hf / bond["H", "F"] - 1.0) < 0.15
x_lih = excess("Li", "H")
assert x_lih < 0

print(f"Excess H-F: {x_hf:.1f} kJ/mol")
print(f"Excess H-Cl: {x_hcl:.1f} kJ/mol")
print(f"Excess Cl-F: {x_clf:.1f} kJ/mol")
print(f"Delta chi from H-F directly: {chi_hf:.3f}")
print(f"Delta chi from H-Cl: {chi_hcl:.3f}")
print(f"Delta chi from Cl-F: {chi_clf:.3f}")
print(f"Sum of the last two: {chi_sum:.3f}")
print(f"Additivity miss, square law: {100 * square_miss:.1f} percent")
print(f"Additivity miss, linear law: {100 * linear_miss:.1f} percent")
print(f"H-F energy predicted from the other five: {predicted_hf:.1f} kJ/mol")
print(f"Prediction minus direct value: {predicted_hf - bond['H', 'F']:.1f} kJ/mol")
print(f"Excess Li-H (rule fails): {x_lih:.1f} kJ/mol")

# Worked example: round inputs in the rough regime of an Si-O bond.
d_aa, d_bb, delta_chi = 200.0, 150.0, 1.5
mean = 0.5 * (d_aa + d_bb)
ionic = EV * delta_chi**2
estimate = pauling(d_aa, d_bb, delta_chi)
assert abs(estimate - 392.0) < 0.5
chi_error, bond_error = 0.1, 10.0
chi_up = pauling(d_aa, d_bb, delta_chi + chi_error) - estimate
chi_down = pauling(d_aa, d_bb, delta_chi - chi_error) - estimate
assert np.isclose(chi_up, EV * (2 * delta_chi * chi_error + chi_error**2))
bond_shift = pauling(d_aa + bond_error, d_bb + bond_error, delta_chi) - estimate
mean_shift = np.sqrt(d_aa * d_bb) - mean


def rotational_energy(temperature, rotational_temperature=1.0):
    """Thermal mean energy of a rigid rotor, by summing its levels."""
    j = np.arange(400)
    level = rotational_temperature * j * (j + 1)
    weight = (2 * j + 1) * np.exp(-level / temperature)
    return GAS * np.sum(level * weight) / np.sum(weight)


def thermal_part(temperature):
    # Two free atoms minus one molecule: translation plus pV leave 5/2 RT.
    return 2.5 * GAS * temperature - rotational_energy(temperature)


t_room, t_use = 298.15, 1000.0
heat_shift = thermal_part(t_use) - thermal_part(t_room)
assert abs(heat_shift - 1.5 * GAS * (t_use - t_room)) < 0.01
rough_si_o = 450.0  # rough size of a real Si-O bond energy, kJ/mol
gap = rough_si_o - estimate

print(f"Input D(AA): {d_aa:.0f} kJ/mol")
print(f"Input D(BB): {d_bb:.0f} kJ/mol")
print(f"Input delta chi: {delta_chi:.1f}")
print(f"1 eV per bond: {EV:.3f} kJ/mol")
print(f"Arithmetic mean: {mean:.1f} kJ/mol")
print(f"Delta chi squared: {delta_chi**2:.2f}")
print(f"Electronegativity term: {ionic:.1f} kJ/mol")
print(f"Estimated D(AB): {estimate:.1f} kJ/mol = {estimate / EV:.2f} eV per bond")
print(f"Heat released by A2 + B2 -> 2 AB: {2 * ionic:.1f} kJ/mol")
print(f"Shift for delta chi +{chi_error:.1f}: {chi_up:+.1f} kJ/mol")
print(f"Shift for delta chi -{chi_error:.1f}: {chi_down:+.1f} kJ/mol")
print(f"Shift if both inputs rise {bond_error:.0f} kJ/mol: {bond_shift:+.1f} kJ/mol")
print(f"Shift with geometric mean: {mean_shift:+.1f} kJ/mol")
print(f"Heating {t_room:.2f} to {t_use:.0f} K, rigid diatomic: {heat_shift:+.1f} kJ/mol")
print(f"Rough real Si-O bond energy (input): {rough_si_o:.0f} kJ/mol")
print(f"Rough gap, real minus estimate: {gap:.0f} kJ/mol")
print("no test failed")
```

Output:

```
Computed bonds, CCSD(T)/cc-pVDZ, no zero-point energy:
  H-H: length 0.756 angstrom, D = 433.5 kJ/mol
  F-F: length 1.432 angstrom, D = 112.8 kJ/mol
  Cl-Cl: length 2.042 angstrom, D = 174.7 kJ/mol
  Li-Li: length 2.794 angstrom, D = 93.7 kJ/mol
  H-F: length 0.923 angstrom, D = 528.5 kJ/mol
  H-Cl: length 1.291 angstrom, D = 410.8 kJ/mol
  Cl-F: length 1.688 angstrom, D = 180.6 kJ/mol
  Li-H: length 1.621 angstrom, D = 217.2 kJ/mol
Excess H-F: 255.3 kJ/mol
Excess H-Cl: 106.7 kJ/mol
Excess Cl-F: 36.8 kJ/mol
Delta chi from H-F directly: 1.627
Delta chi from H-Cl: 1.052
Delta chi from Cl-F: 0.618
Sum of the last two: 1.670
Additivity miss, square law: 2.6 percent
Additivity miss, linear law: 43.8 percent
H-F energy predicted from the other five: 542.1 kJ/mol
Prediction minus direct value: 13.6 kJ/mol
Excess Li-H (rule fails): -46.4 kJ/mol
Input D(AA): 200 kJ/mol
Input D(BB): 150 kJ/mol
Input delta chi: 1.5
1 eV per bond: 96.485 kJ/mol
Arithmetic mean: 175.0 kJ/mol
Delta chi squared: 2.25
Electronegativity term: 217.1 kJ/mol
Estimated D(AB): 392.1 kJ/mol = 4.06 eV per bond
Heat released by A2 + B2 -> 2 AB: 434.2 kJ/mol
Shift for delta chi +0.1: +29.9 kJ/mol
Shift for delta chi -0.1: -28.0 kJ/mol
Shift if both inputs rise 10 kJ/mol: +10.0 kJ/mol
Shift with geometric mean: -1.8 kJ/mol
Heating 298.15 to 1000 K, rigid diatomic: +8.8 kJ/mol
Rough real Si-O bond energy (input): 450 kJ/mol
Rough gap, real minus estimate: 58 kJ/mol
no test failed
```
